**Shear modulus of Stillinger-Weber silicon, clamped and relaxed**

The program tests $c_{44}^{\rm cl}=2(P+Q)/V$ for clamped sublattices and $c_{44}=18PQ/[V(P+4Q)]$ for relaxed ones. Here $P=2kr_0^2/9$ measures bond stretching, $Q=64g/81$ measures angle bending, $k$ is the pair curvature at the bond length $r_0$, $g$ is the prefactor of the angular term, and $V$ is the volume of the two-atom cell. It asserts that both formulas agree with the full potential, evaluated by a periodic neighbour search with numerical relaxation of the sublattice shift, for the standard angular strength $\lambda$, half of it and twice it. It also asserts the first-order bond and angle changes, the internal-strain parameter, the bulk modulus, the energy shares, and the absence of any relaxation effect at $P=2Q$. A separate assertion obtains $c_{44}$ from the transverse sound velocity along [100]. The output shows 109.76 GPa clamped and 56.45 GPa relaxed, a ratio of 0.514. This ratio depends on $Q/P$. If only the energy unit $\varepsilon$ is rescaled, with $\lambda=21$ and the other parameters kept, a clamped value of 117 GPa goes with a relaxed value of about 60 GPa. A quasi-harmonic estimate at 400 K gives 54.5 GPa.

## Numerical check

```python
"""
Shear modulus c44 of diamond-structure silicon, Stillinger-Weber potential.

Result under test, for engineering shear strain gamma = 2*eps_xy:
    energy per two-atom cell = gamma^2 [P (1-zeta)^2 + Q (1+2 zeta)^2]
    clamped sublattices:  c44_clamped = 2 (P+Q) / V
    relaxed sublattices:  c44 = 18 P Q / (V (P+4Q)),
                          zeta = (P-2Q)/(P+4Q),  u_z = -zeta*gamma*a/4
P = 2 k r0^2/9 : bond stretching, k = pair curvature at bond length r0
Q = 64 g/81    : angle bending, g = prefactor of (cos(theta)+1/3)^2
V = a^3/4      : cell volume, a = cubic lattice constant
u              : shift of sublattice B relative to sublattice A
Inside the program lengths are in units of sigma, energies in units of epsilon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Potential parameters
EPS_EV, SIGMA_NM = 2.1683, 0.20951
A_PAIR, B_PAIR, CUT = 7.049556277, 0.6022245584, 1.8
LAMBDA, GAMMA_SW = 21.0, 1.2
MASS = 28.0855 * const.atomic_mass
EPS_J = EPS_EV * const.e
SIGMA_M = SIGMA_NM * 1e-9
GPA = EPS_J / SIGMA_M**3 / 1e9        # one epsilon/sigma^3 in GPa


def pair(r):
    return A_PAIR * (B_PAIR * r**-4 - 1) * np.exp(1 / (r - CUT))


def pair_slope(r):
    h, h1 = B_PAIR * r**-4 - 1, -4 * B_PAIR * r**-5
    return A_PAIR * np.exp(1 / (r - CUT)) * (h1 - h / (r - CUT)**2)


def pair_curvature(r):
    w = 1 / (r - CUT)
    h, h1, h2 = B_PAIR * r**-4 - 1, -4 * B_PAIR * r**-5, 20 * B_PAIR * r**-6
    return A_PAIR * np.exp(w) * (h2 - 2 * h1 * w**2 + h * (2 * w**3 + w**4))


def site_energy(d, lam=LAMBDA):
    """Half of the pair terms plus all angle terms centred on one atom.
    d[..., n, 3] holds the vectors to its n neighbours."""
    r = np.sqrt((d**2).sum(-1))
    j, k = np.triu_indices(d.shape[-2], 1)
    cosine = (d[..., j, :] * d[..., k, :]).sum(-1) / (r[..., j] * r[..., k])
    damp = np.exp(GAMMA_SW / (r[..., j] - CUT) + GAMMA_SW / (r[..., k] - CUT))
    return 0.5 * pair(r).sum(-1) + lam * (damp * (cosine + 1 / 3)**2).sum(-1)


# Reference crystal
R0 = brentq(pair_slope, 1.0, 1.3, xtol=1e-14)
LATT = 4 * R0 / np.sqrt(3)
VOL = LATT**3 / 4
CELL = LATT / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
TAU = LATT / 4 * np.ones(3)
IMAGES = np.array([[i, j, k] for i in range(-2, 3) for j in range(-2, 3)
                   for k in range(-2, 3)]) @ CELL
SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
BONDS = SIGNS * R0 / np.sqrt(3)


def shear(gamma):
    s = np.zeros((3, 3))
    s[0, 1] = s[1, 0] = gamma / 2
    return s


def neighbours(strain, shift):
    """Full periodic search: every atom inside the cutoff, for both sites."""
    deform = np.eye(3) + strain
    lattice = IMAGES @ deform
    tau = TAU @ deform + shift
    result = []
    for offset in (tau, -tau):
        d = np.vstack([lattice, lattice + offset])
        r = np.linalg.norm(d, axis=1)
        result.append(d[(r > 1e-6) & (r < CUT)])
    return result


def cell_energy(strain, shift, lam=LAMBDA):
    return sum(site_energy(d, lam) for d in neighbours(strain, shift))


def relax(strain, lam=LAMBDA, h=2e-4):
    """Newton search for all three components of the shift, from zero."""
    x, unit = np.zeros(3), np.eye(3) * h
    for _ in range(4):
        def f(step):
            return cell_energy(strain, x + step, lam)
        grad = np.array([(f(e) - f(-e)) / (2 * h) for e in unit])
        hess = np.array([[(f(p + q) - f(p - q) - f(q - p) + f(-p - q))
                          / (4 * h * h) for q in unit] for p in unit])
        x = x - np.linalg.solve(hess, grad)
    return x


E_REF = cell_energy(np.zeros((3, 3)), np.zeros(3))


def secant_modulus(gamma, relaxed, lam=LAMBDA):
    s = shear(gamma)
    shift = relax(s, lam) if relaxed else np.zeros(3)
    return 2 * (cell_energy(s, shift, lam) - E_REF) / (VOL * gamma**2)


def numeric_modulus(relaxed, lam=LAMBDA, g=2e-3):
    """Zero-strain limit; the energy is even in gamma, so extrapolate in g^2."""
    return (4 * secant_modulus(g, relaxed, lam)
            - secant_modulus(2 * g, relaxed, lam)) / 3


def formulas(lam=LAMBDA):
    p = 2 * pair_curvature(R0) * R0**2 / 9
    q = 64 / 81 * lam * np.exp(2 * GAMMA_SW / (R0 - CUT))
    return (p, q, 2 * (p + q) / VOL, 18 * p * q / (VOL * (p + 4 * q)),
            (p - 2 * q) / (p + 4 * q))


P, Q, C_CLAMPED, C_RELAXED, ZETA = formulas()

# Reference state and pair curvature
assert abs(R0 - 2**(1 / 6)) < 1e-6
assert [len(d) for d in neighbours(np.zeros((3, 3)), np.zeros(3))] == [4, 4]
assert abs(E_REF - 4 * pair(R0)) < 1e-10
step = 1e-3
curv_fd = (pair(R0 + step) - 2 * pair(R0) + pair(R0 - step)) / step**2
assert abs(curv_fd / pair_curvature(R0) - 1) < 1e-3

# First-order bond and angle changes at an arbitrary sublattice shift
zeta_test = 0.3


def geometry(gamma):
    d = BONDS @ (np.eye(3) + shear(gamma))
    d = d + np.array([0, 0, -zeta_test * gamma * LATT / 4])
    r = np.linalg.norm(d, axis=1)
    return r, (d @ d.T / np.outer(r, r))[np.triu_indices(4, 1)]


tiny = 1e-5
(r_up, c_up), (r_dn, c_dn) = geometry(tiny), geometry(-tiny)
assert np.allclose((r_up - r_dn) / (2 * tiny),
                   SIGNS[:, 2] * R0 * (1 - zeta_test) / 3, atol=1e-7)
bend = 4 / 9 * (1 + 2 * zeta_test)
assert np.allclose((c_up - c_dn) / (2 * tiny),
                   [0, 0, -bend, bend, 0, 0], atol=1e-7)

# Moduli from the full potential, also for other angular strengths
num_clamped, num_relaxed = numeric_modulus(False), numeric_modulus(True)
for lam in (LAMBDA, 0.5 * LAMBDA, 2 * LAMBDA):
    ref = formulas(lam)
    assert abs(numeric_modulus(False, lam) / ref[2] - 1) < 1e-3
    assert abs(numeric_modulus(True, lam) / ref[3] - 1) < 1e-3

# Sublattice shift: direction and size
g_test = 2e-3
shift_test = relax(shear(g_test))
zeta_num = -shift_test[2] / (g_test * LATT / 4)
assert np.max(np.abs(shift_test[:2])) < 1e-7
assert abs(zeta_num - ZETA) < 2e-3

# At P = 2Q the sublattices must stay put and relaxation must do nothing
lam_neutral = LAMBDA * P / (2 * Q)
assert np.max(np.abs(relax(shear(g_test), lam_neutral))) < 1e-5
assert abs(numeric_modulus(True, lam_neutral)
           / numeric_modulus(False, lam_neutral) - 1) < 1e-4

# Bulk modulus and energy shares
e = 1e-3
bulk_num = (cell_energy(e * np.eye(3), np.zeros(3))
            + cell_energy(-e * np.eye(3), np.zeros(3))
            - 2 * E_REF) / (9 * VOL * e**2)
assert abs(bulk_num / (2 * P / VOL) - 1) < 1e-3
share_clamped, share_relaxed = P / (P + Q), 4 * Q / (P + 4 * Q)
for shift, share in ((np.zeros(3), share_clamped), (shift_test, share_relaxed)):
    total = cell_energy(shear(g_test), shift) - E_REF
    bonds_only = cell_energy(shear(g_test), shift, 0.0) - E_REF
    assert abs(bonds_only / total - share) < 3e-3

# Shear at which second neighbours enter the cutoff
second = LATT / np.sqrt(2)
gamma_cut = 2 * (1 - CUT / second)
assert len(neighbours(shear(0.99 * gamma_cut), np.zeros(3))[0]) == 4
assert len(neighbours(shear(1.01 * gamma_cut), np.zeros(3))[0]) > 4


# Lattice dynamics: site energies depend on bond vectors only
def site_hessian(d, h=3e-4):
    unit = np.eye(12).reshape(12, 4, 3) * h
    p, q = unit[:, None], unit[None, :]
    return (site_energy(d + p + q) - site_energy(d + p - q)
            - site_energy(d - p + q) + site_energy(d - p - q)) / (4 * h * h)


def mode_stiffness(d, phase):
    """Eigenvalues of mass*omega^2; phase[q, bond] are the Bloch factors."""
    n = len(phase)
    at_a = np.zeros((n, 4, 3, 6), complex)
    at_b = np.zeros((n, 4, 3, 6), complex)
    for x in range(3):
        at_a[:, :, x, x] = -1
        at_a[:, :, x, 3 + x] = phase
        at_b[:, :, x, x] = phase.conj()
        at_b[:, :, x, 3 + x] = -1
    hess = site_hessian(d)
    dyn = 0
    for m in (at_a.reshape(n, 12, 6), at_b.reshape(n, 12, 6)):
        dyn = dyn + m.conj().transpose(0, 2, 1) @ (hess @ m)
    return np.linalg.eigvalsh(dyn)


# Transverse sound along [100]: density * velocity^2 must equal c44
q_small = 0.02
wave = np.exp(1j * q_small * BONDS[:, 0])[None, :]
c_sound = 2 * mode_stiffness(BONDS, wave)[0, :2] / (VOL * q_small**2)
assert np.allclose(c_sound / C_RELAXED, 1, atol=2e-3)


def free_energy(scale, gamma, uz, temp, n):
    """Static energy plus quasi-harmonic vibrations, per two-atom cell."""
    d = scale * BONDS @ (np.eye(3) + shear(gamma)) + np.array([0, 0, uz])
    static = 2 * site_energy(d)
    if temp is None:
        return static
    f = (np.arange(n) + 0.5) / n
    grid = np.array(np.meshgrid(f, f, f)).reshape(3, -1).T
    phase = np.hstack([np.ones((n**3, 1)), np.exp(-2j * np.pi * grid)])
    omega = np.sqrt(mode_stiffness(d, phase) * EPS_J / (SIGMA_M**2 * MASS))
    x = const.hbar * omega / (const.k * temp)
    vib = (x / 2 + np.log(-np.expm1(-x))).sum(1).mean()
    return static + const.k * temp / EPS_J * vib


def modulus_at(temp, n=6, hg=4e-3, hu=2e-3):
    """c44 with the shift eliminated from the free energy, and lattice scale."""
    scale = 1.0
    if temp is not None:
        scale = minimize_scalar(lambda s: free_energy(s, 0, 0, temp, n),
                                bounds=(0.998, 1.012), method="bounded",
                                options={"xatol": 1e-7}).x

    def f(i, j):
        return free_energy(scale, i * hg, j * hu, temp, n)
    f0 = f(0, 0)
    gg = (f(1, 0) + f(-1, 0) - 2 * f0) / hg**2
    uu = (f(0, 1) + f(0, -1) - 2 * f0) / hu**2
    gu = (f(1, 1) - f(1, -1) - f(-1, 1) + f(-1, -1)) / (4 * hg * hu)
    return (gg - gu**2 / uu) / (VOL * scale**3), scale


T_CHIP = 400.0
c_static, _ = modulus_at(None)
assert abs(c_static / C_RELAXED - 1) < 2e-3
c_hot, scale_hot = modulus_at(T_CHIP)
c_hot_coarse, _ = modulus_at(T_CHIP, n=4)
assert abs(c_hot - c_hot_coarse) * GPA < 0.3      # q-grid convergence

# Worked example: shear stress in a chip
STRESS = 0.2                                      # GPa
gamma_rel = STRESS / (C_RELAXED * GPA)
gamma_cl = STRESS / (C_CLAMPED * GPA)
shift_pm = -ZETA * gamma_rel * LATT / 4 * SIGMA_NM * 1e3
bond_pm = R0 * gamma_rel * (1 - ZETA) / 3 * SIGMA_NM * 1e3
bond_rigid_pm = R0 * gamma_rel / 3 * SIGMA_NM * 1e3
nonlinear = secant_modulus(gamma_rel, True) / num_relaxed - 1
assert gamma_rel < gamma_cut

# Rescaling epsilon alone keeps the ratio of moduli, so with lambda = 21 and the
# other standard parameters 117 and 56 GPa cannot belong together
TARGET, ROUGH_MEASURED = 117.0, 80.0
ratio = num_relaxed / num_clamped
eps_needed = EPS_EV * TARGET / (num_clamped * GPA)
assert abs(num_clamped * GPA - TARGET) > 5
assert ratio * TARGET > 59

print(f"energy unit epsilon                 {EPS_EV:.4f} eV")
print(f"length unit sigma                   {SIGMA_NM:.5f} nm")
print(f"angular strength lambda             {LAMBDA:.1f}")
print(f"bond length r0                      {R0 * SIGMA_NM:.5f} nm")
print(f"r0/sigma                            {R0:.6f}")
print(f"lattice constant a                  {LATT * SIGMA_NM:.5f} nm")
print(f"cell volume V                       {VOL * SIGMA_NM**3:.6f} nm^3")
print(f"cutoff radius                       {CUT * SIGMA_NM:.5f} nm")
print(f"second-neighbour distance           {second * SIGMA_NM:.5f} nm")
print(f"shear where 2nd neighbours enter    {gamma_cut:.4f}")
print(f"pair curvature, epsilon/sigma^2     {pair_curvature(R0):.4f}")
print(f"pair curvature k           {pair_curvature(R0)*EPS_EV/SIGMA_NM**2:.2f} eV/nm^2")
print(f"angle prefactor g                   {Q * 81 / 64 * EPS_EV:.4f} eV")
print(f"P                                   {P * EPS_EV:.4f} eV")
print(f"Q                                   {Q * EPS_EV:.4f} eV")
print(f"Q/P                                 {Q / P:.5f}")
print(f"bulk modulus, formula               {2 * P / VOL * GPA:.2f} GPa")
print(f"bulk modulus, full potential        {bulk_num * GPA:.2f} GPa")
print(f"angle part 2Q/V                     {2 * Q / VOL * GPA:.2f} GPa")
print(f"c44 clamped, formula                {C_CLAMPED * GPA:.2f} GPa")
print(f"c44 clamped, full potential         {num_clamped * GPA:.2f} GPa")
print(f"c44 relaxed, formula                {C_RELAXED * GPA:.2f} GPa")
print(f"c44 relaxed, full potential         {num_relaxed * GPA:.2f} GPa")
print(f"c44 from transverse sound           {c_sound.mean() * GPA:.2f} GPa")
print(f"reduction by relaxation             {(C_CLAMPED-C_RELAXED)*GPA:.2f} GPa")
print(f"ratio relaxed/clamped               {ratio:.4f}")
print(f"zeta, formula                       {ZETA:.4f}")
print(f"zeta, full potential                {zeta_num:.4f}")
print(f"bond share of energy, clamped       {100 * share_clamped:.1f} %")
print(f"bond share of energy, relaxed       {100 * share_relaxed:.1f} %")
print(f"lambda at which relaxation is nil   {lam_neutral:.1f}")
print(f"epsilon needed for 117 GPa clamped  {eps_needed:.4f} eV")
print(f"relaxed c44 with that epsilon       {ratio * TARGET:.2f} GPa")
print(f"example shear stress                {STRESS:.2f} GPa")
print(f"example shear strain, relaxed       {100 * gamma_rel:.4f} %")
print(f"example shear strain, clamped       {100 * gamma_cl:.4f} %")
print(f"example sublattice shift u_z        {shift_pm:.4f} pm")
print(f"example bond change, relaxed        {bond_pm:.4f} pm")
print(f"same strain, bond change if clamped {bond_rigid_pm:.4f} pm")
print(f"nonlinear change of secant c44      {100 * nonlinear:.4f} %")
print(f"temperature of use                  {T_CHIP:.0f} K")
print(f"lattice expansion from static       {100 * (scale_hot - 1):.3f} %")
print(f"c44 at temperature, quasi-harmonic  {c_hot * GPA:.1f} GPa")
print(f"change from static value            {100 * (c_hot / c_static - 1):.1f} %")
print(f"same c44 on coarser q-grid          {c_hot_coarse * GPA:.1f} GPa")
print(f"rough measured c44 (input)          {ROUGH_MEASURED:.0f} GPa")
print(f"model error against it       {100*(C_RELAXED*GPA/ROUGH_MEASURED-1):.0f} %")
print("PASS")
```

It prints:

```
energy unit epsilon                 2.1683 eV
length unit sigma                   0.20951 nm
angular strength lambda             21.0
bond length r0                      0.23517 nm
r0/sigma                            1.122462
lattice constant a                  0.54309 nm
cell volume V                       0.040047 nm^3
cutoff radius                       0.37712 nm
second-neighbour distance           0.38403 nm
shear where 2nd neighbours enter    0.0360
pair curvature, epsilon/sigma^2     20.8791
pair curvature k           1031.39 eV/nm^2
angle prefactor g                   1.3181 eV
P                                   12.6754 eV
Q                                   1.0415 eV
Q/P                                 0.08217
bulk modulus, formula               101.42 GPa
bulk modulus, full potential        101.42 GPa
angle part 2Q/V                     8.33 GPa
c44 clamped, formula                109.76 GPa
c44 clamped, full potential         109.76 GPa
c44 relaxed, formula                56.45 GPa
c44 relaxed, full potential         56.45 GPa
c44 from transverse sound           56.45 GPa
reduction by relaxation             53.31 GPa
ratio relaxed/clamped               0.5143
zeta, formula                       0.6290
zeta, full potential                0.6290
bond share of energy, clamped       92.4 %
bond share of energy, relaxed       24.7 %
lambda at which relaxation is nil   127.8
epsilon needed for 117 GPa clamped  2.3114 eV
relaxed c44 with that epsilon       60.17 GPa
example shear stress                0.20 GPa
example shear strain, relaxed       0.3543 %
example shear strain, clamped       0.1822 %
example sublattice shift u_z        -0.3026 pm
example bond change, relaxed        0.1031 pm
same strain, bond change if clamped 0.2777 pm
nonlinear change of secant c44      -0.0004 %
temperature of use                  400 K
lattice expansion from static       0.196 %
c44 at temperature, quasi-harmonic  54.5 GPa
change from static value            -3.4 %
same c44 on coarser q-grid          54.5 GPa
rough measured c44 (input)          80 GPa
model error against it       -29 %
PASS
```
